# Why piezoelectric scattering has a divergent total rate but finite momentum relaxation: verification in Python

```python
"""Piezoelectric scattering of a carrier in a bulk semiconductor.

Result under test (unscreened, thermal phonons with hbar*omega << kB*T):
  momentum rate        R_m = e^2 K^2 kB T m / (2 pi eps hbar^3 k)    (finite)
  total rate, angles above theta_c:  R_m * ln(1/sin(theta_c/2))      (diverges)
e: elementary charge, K^2: direction-averaged electromechanical coupling,
m: band mass, eps: static permittivity, k: carrier wavenumber,
q: phonon wavenumber, theta: scattering angle, kappa: screening wavenumber.
M2V is the squared matrix element times the crystal volume.
Material parameters are rough typical values for n-type InSb.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import gamma

e, hbar, kB, pi = sc.e, sc.hbar, sc.k, np.pi

# ---- rough inputs -------------------------------------------------------
T = 20.0
mass_ratio, eps_r, eps_inf_r = 0.014, 16.8, 15.7
e14 = 0.07                                  # C/m^2
c11, c12, c44 = 67e9, 37e9, 30e9            # Pa
density = 5800.0                            # kg/m^3
n_cm3 = 5e13                                # electrons = donors, cm^-3
gap_eV, lo_eV, deformation_eV = 0.23, 0.024, 10.0

m, eps, kT, n = mass_ratio * sc.m_e, eps_r * sc.epsilon_0, kB * T, n_cm3 * 1e6
energy = 1.5 * kT
k = np.sqrt(2 * m * energy) / hbar
speed = hbar * k / m
c_L = c11 + 0.4 * (c12 + 2 * c44 - c11)
c_T = c44 - 0.2 * (c12 + 2 * c44 - c11)
v_L, v_T = np.sqrt(c_L / density), np.sqrt(c_T / density)
K2 = e14**2 / eps * (12 / (35 * c_L) + 16 / (35 * c_T))


def momentum_formula(wavenumber):
    return e**2 * K2 * kT * m / (2 * pi * eps * hbar**3 * wavenumber)


R_m = momentum_formula(k)


def total_formula(theta_c):
    return R_m * np.log(1 / np.sin(theta_c / 2))


# ---- test: potential at fixed displacement does not depend on wavelength ------
def potential_amplitude(half_waves, length=1e-6, u0=1e-12, points=4001):
    x = np.linspace(0, length, points)
    h = x[1] - x[0]
    q = half_waves * pi / length
    strain_slope = -q**2 * u0 * np.sin(q * x[1:-1])
    bands = np.ones((3, points - 2))
    bands[1] = -2
    phi = solve_banded((1, 1), bands, h**2 * e14 / eps * strain_slope)
    return np.max(np.abs(phi)) / u0


for waves in (3, 12):
    assert abs(potential_amplitude(waves) / (e14 / eps) - 1) < 1e-4

# ---- test: coupling averaged over directions from the full tensor --------
tensor = np.zeros((3, 3, 3))
for a, b, c in ((0, 1, 2), (0, 2, 1), (1, 0, 2), (1, 2, 0), (2, 0, 1), (2, 1, 0)):
    tensor[a, b, c] = e14


def coupling(nvec, s11, s12, s44):
    """Sum over the three acoustic modes of e_pz^2/(eps*c) along nvec."""
    h = np.einsum('ni,nj,ijk->nk', nvec, nvec, tensor)
    G = (s12 + s44) * nvec[:, :, None] * nvec[:, None, :]
    G = G + ((s11 - s12 - 2 * s44) * nvec**2 + s44)[:, :, None] * np.eye(3)
    y = np.linalg.solve(G, h[:, :, None])[:, :, 0]
    return np.sum(h * y, axis=1) / eps


z, wz = np.polynomial.legendre.leggauss(24)
az = 2 * pi * (np.arange(48) + 0.5) / 48
Z, A = np.meshgrid(z, az, indexing='ij')
S = np.sqrt(1 - Z**2)
dirs = np.stack([S * np.cos(A), S * np.sin(A), Z], axis=-1).reshape(-1, 3)
wdir = np.repeat(wz, 48) / (2 * 48)
K2_iso = np.sum(wdir * coupling(dirs, c_L, c_L - 2 * c_T, c_T))
assert abs(K2_iso / K2 - 1) < 1e-8
K2_cubic = np.sum(wdir * coupling(dirs, c11, c12, c44))

# ---- test: small-angle coefficient is the ring average around k ----------
ring_angle = 2 * pi * np.arange(64) / 64


def ring_basis(d):
    p = np.cross(d, [0.31, 0.52, 0.79])
    p = p / np.linalg.norm(p)
    return p, np.cross(d, p)


def ring_average(d):
    p, r = ring_basis(d)
    ring = np.outer(np.cos(ring_angle), p) + np.outer(np.sin(ring_angle), r)
    return np.mean(coupling(ring, c11, c12, c44))


rings = np.array([ring_average(d) for d in dirs])
assert rings.min() > 0
assert abs(np.sum(wdir * rings) / K2_cubic - 1) < 2e-3
d0 = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
p0, r0 = ring_basis(d0)
around = np.outer(np.cos(ring_angle), p0) + np.outer(np.sin(ring_angle), r0)
t, wt = np.polynomial.legendre.leggauss(20)
decade_sum = 0.0
for ti, wi in zip(t, wt):
    th = 10**(-2.5 + 0.5 * ti)
    qv = np.sin(th) * around - 2 * np.sin(th / 2)**2 * d0
    q2 = np.sum(qv**2, axis=1)
    value = np.mean(coupling(qv / np.sqrt(q2)[:, None], c11, c12, c44) / q2)
    decade_sum += wi * 0.5 * np.log(10) * th * np.sin(th) * value
assert abs(decade_sum / (ring_average(d0) * np.log(10)) - 1) < 1e-3


# ---- elastic golden rule by angular quadrature --------------------------
def elastic_rate(M2V, loss, wavenumber=k, theta_min=0.0):
    states = m * wavenumber / (2 * pi**2 * hbar**2)

    def f(th):
        one_minus_cos = 2 * np.sin(th / 2)**2
        q = 2 * wavenumber * np.sin(th / 2)
        return np.sin(th) * M2V(q) / M2V(wavenumber) * (one_minus_cos if loss else 1)

    edges = [theta_min] + [x for x in (1e-3, 1e-2, 0.1, 0.5) if x > theta_min] + [pi]
    s = sum(quad(f, lo, hi, epsrel=1e-9)[0] for lo, hi in zip(edges, edges[1:]))
    return 2 * pi / hbar * states * 0.5 * s * M2V(wavenumber)


def bare(q):
    return e**2 * K2 * kT / (eps * q**2)


assert abs(elastic_rate(bare, True) / R_m - 1) < 1e-7
cut_degrees = (10.0, 1.0, 0.1, 0.01)
cut_rates = [elastic_rate(bare, False, theta_min=np.radians(c)) for c in cut_degrees]
for c, rate in zip(cut_degrees, cut_rates):
    assert abs(rate / total_formula(np.radians(c)) - 1) < 1e-6
share_10deg = 1 - elastic_rate(bare, True, theta_min=np.radians(10)) / R_m
assert abs(share_10deg / np.sin(np.radians(5))**2 - 1) < 1e-5


# ---- test: power counting for squared matrix elements q^(-s) ------------
def decade_ratio(s, loss):
    """Contribution of the next smaller angular decade over the previous one."""
    def piece(lo, hi):
        def f(y):
            th = np.exp(y)
            w = 2 * np.sin(th / 2)**2 if loss else 1.0
            return th * np.sin(th) * (2 * np.sin(th / 2))**(-s) * w
        return quad(f, np.log(lo), np.log(hi), epsabs=0, epsrel=1e-10)[0]
    return piece(1e-4, 1e-3) / piece(1e-3, 1e-2)


counts = {(s, w): decade_ratio(s, w)
          for s, w in ((0, False), (1, False), (2, False), (2, True), (4, True))}
for (s, w), ratio in counts.items():
    assert abs(ratio / 10.0**(s - 2 - (2 if w else 0)) - 1) < 1e-3


# ---- inelastic golden rule with exact phonon occupation -----------------
def inelastic_rate(q_min, loss, thermal=True):
    total = 0.0
    for e_sq, v in ((12 / 35 * e14**2, v_L), (16 / 35 * e14**2, v_T)):
        recoil = m * v / hbar
        for sign in (1, -1):                # +1 emission, -1 absorption
            def f(y):
                q = np.exp(y)
                N = 1 / np.expm1(hbar * v * q / kT) if thermal else 0.0
                occupation = N + (1 if sign > 0 else 0)
                M2V = (e / eps)**2 * e_sq * hbar / (2 * density * v * q)
                w = (q**2 / 2 + sign * q * recoil) / k**2 if loss else 1.0
                return q**3 * M2V * occupation * m / (hbar**2 * k * q) * w
            top = np.log(2 * (k - sign * recoil))
            scale = f(np.log(k))
            if scale == 0:
                continue
            val = quad(lambda y: f(y) / scale, np.log(q_min), top,
                       epsrel=1e-9, limit=200)[0] * scale
            total += val / (2 * pi * hbar)
    return total


assert speed > v_L
inelastic_momentum = inelastic_rate(1e-7 * k, True)
assert abs(inelastic_momentum / R_m - 1) < 0.01      # sound/carrier speed ~ 1e-2
growth = inelastic_rate(1e-5 * k, False) - inelastic_rate(1e-4 * k, False)
assert abs(growth / (R_m * np.log(10)) - 1) < 1e-3
zero_T = inelastic_rate(1e-6 * k, False, thermal=False)
assert abs(inelastic_rate(1e-4 * k, False, thermal=False) / zero_T - 1) < 1e-3

# ---- screened rates: closed forms against a broadened delta function -----
kappa = np.sqrt(n * e**2 / (eps * kT))
x = 4 * k**2 / kappa**2
screened_total = R_m * 0.5 * (np.log(1 + x) - x / (1 + x))
screened_momentum = R_m * (1 - 2 / x * np.log(1 + x) + 1 / (1 + x))
width = 0.003
cosines, wcos = np.polynomial.legendre.leggauss(400)
steps = np.linspace(-6, 6, 241)
E_final = energy * (1 + width * steps)
delta = np.exp(-steps**2 / 2) / (np.sqrt(2 * pi) * width * energy)
k_final = np.sqrt(2 * m * E_final) / hbar
q2 = k**2 + k_final[:, None]**2 - 2 * k * k_final[:, None] * cosines
kernel = e**2 * K2 * kT / eps * q2 / (q2 + kappa**2)**2
measure = (k_final * m / hbar**2 * delta)[:, None] * wcos / (4 * pi**2)
dE = E_final[1] - E_final[0]
direct_total = 2 * pi / hbar * np.sum(measure * kernel) * dE
turn = 1 - k_final[:, None] / k * cosines
direct_momentum = 2 * pi / hbar * np.sum(measure * kernel * turn) * dE
assert abs(direct_total / screened_total - 1) < 1e-3
assert abs(direct_momentum / screened_momentum - 1) < 1e-3


# ---- thermal mobility of the unscreened piezoelectric channel alone ------
def weighted_time(y):
    ky = np.sqrt(2 * m * y * kT) / hbar
    return y**1.5 * np.exp(-y) * R_m / elastic_rate(bare, True, wavenumber=ky)


mean_tau = quad(weighted_time, 0, 40)[0] / gamma(2.5) / R_m
tau_kT = 1 / momentum_formula(np.sqrt(2 * m * kT) / hbar)
assert abs(mean_tau / (tau_kT * gamma(3) / gamma(2.5)) - 1) < 1e-5
mobility = e * mean_tau / m

# ---- size of what the model leaves out ----------------------------------
impurity = elastic_rate(lambda q: n * e**4 / (eps**2 * (q**2 + kappa**2)**2), True)
deformation = elastic_rate(lambda q: (deformation_eV * e)**2 * kT / c_L + 0 * q, True)
w_lo = lo_eV * e / hbar
k_up = np.sqrt(k**2 + 2 * m * w_lo / hbar)
lo_strength = e**2 * hbar * w_lo / 2 * (1 / (eps_inf_r * sc.epsilon_0) - 1 / eps)
optical = (lo_strength / np.expm1(hbar * w_lo / kT) * m / (hbar**2 * k)
           * np.log((k_up + k) / (k_up - k)) / (2 * pi * hbar))
N_c = quad(lambda y: np.sqrt(y) * np.exp(-y), 0, 50)[0] \
    * (2 * m * kT)**1.5 / (2 * pi**2 * hbar**3)
rydberg_eV = sc.value('Rydberg constant times hc in eV') * mass_ratio / eps_r**2
half = N_c / 2 * np.exp(-rydberg_eV * e / kT)
ionised = (-half + np.sqrt(half**2 + 4 * half * n)) / (2 * n)
all_momentum = screened_momentum + impurity + deformation + optical
free_path = speed / all_momentum
mobility_all = e / (m * all_momentum)
q_sample = 2 * pi / 1e-3

# ---- output --------------------------------------------------------------
ns = 1e-9
print("INPUTS (rough typical values, n-type InSb)")
print(f"temperature {T:.0f} K; mass ratio {mass_ratio}; eps_r {eps_r}")
print(f"e14 {e14} C/m^2; mass density {density:.0f} kg/m^3")
print(f"c11, c12, c44: {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"electron = donor density {n_cm3:.1e} cm^-3")
print(f"gap {gap_eV} eV; LO phonon {lo_eV} eV; eps_inf {eps_inf_r}")
print(f"deformation potential {deformation_eV:.0f} eV")
print("CARRIER AND COUPLING")
print(f"kB*T {kT/e*1e3:.3f} meV; carrier energy {energy/e*1e3:.3f} meV")
print(f"wavenumber k {k*1e-9:.5f} 1/nm; speed {speed:.3e} m/s")
print(f"average c_L {c_L/1e9:.1f} GPa, c_T {c_T/1e9:.1f} GPa")
print(f"sound speeds v_L {v_L:.0f} m/s, v_T {v_T:.0f} m/s")
print(f"K^2 (isotropic elastic average) {K2:.3e}")
print("UNSCREENED RATES")
print(f"momentum rate {R_m*ns:.3f} 1/ns; time {1/R_m/ns:.3f} ns")
for c, rate in zip(cut_degrees, cut_rates):
    print(f"total rate above {c:g} deg: {rate*ns:.2f} 1/ns, ratio {rate/R_m:.3f}")
print(f"added per decade of cutoff angle {R_m*np.log(10)*ns:.3f} 1/ns")
print(f"ratio for longest phonon wavelength 1 mm: {np.log(2*k/q_sample):.2f}")
print(f"share of momentum rate below 10 deg: {100*share_10deg:.3f} %")
print(f"piezoelectric-only mobility {mobility*1e4:.2e} cm2/Vs")
print("NEXT SMALLER ANGULAR DECADE / PREVIOUS, |M|^2 ~ q^-s")
for (s, w), ratio in counts.items():
    print(f"s={s}, {'momentum' if w else 'total'} rate: {ratio:.4f}")
print("EXACT OCCUPATION AND PHONON ENERGY")
print(f"inelastic/elastic momentum rate {inelastic_momentum/R_m:.5f}")
print(f"total-rate growth per decade / (R_m ln 10): {growth/(R_m*np.log(10)):.5f}")
print(f"zero-temperature total rate {zero_T*ns:.4f} 1/ns (finite)")
print(f"largest phonon energy / kB*T: {2*hbar*k*v_L/kT:.3f}")
print("STATIC SCREENING")
print(f"screening length {1e9/kappa:.1f} nm; x = 4k^2/kappa^2 = {x:.1f}")
print(f"total {screened_total*ns:.3f} 1/ns, / R_m = {screened_total/R_m:.3f}")
print(f"momentum {screened_momentum*ns:.3f} 1/ns, / R_m = {screened_momentum/R_m:.3f}")
print("LEFT OUT OF THE MODEL")
print(f"ionized-impurity momentum rate {impurity*ns:.1f} 1/ns")
print(f"deformation-potential momentum rate {deformation*ns:.3f} 1/ns")
print(f"LO-phonon absorption rate {optical*ns:.2e} 1/ns")
print(f"K^2 with cubic elasticity {K2_cubic:.3e}, / isotropic {K2_cubic/K2:.3f}")
print(f"ring/sphere average of K^2, sampled directions: {rings.min()/K2_cubic:.3f} to {rings.max()/K2_cubic:.3f}")
print(f"nonparabolic mass shift about {200*energy/(gap_eV*e):.1f} %")
print(f"degeneracy n/N_c {n/N_c:.3f}; ionised if donors were isolated {100*ionised:.0f} %")
print(f"v_L/carrier speed {v_L/speed:.4f}; kappa*mean free path {kappa*free_path:.1f}")
print(f"mobility with all channels, at this energy {mobility_all*1e4:.2e} cm2/Vs")
print(f"v_T divided by this single-energy mobility: {v_T/mobility_all/100:.3f} V/cm")
print("all good")
```

It prints:

```
INPUTS (rough typical values, n-type InSb)
temperature 20 K; mass ratio 0.014; eps_r 16.8
e14 0.07 C/m^2; mass density 5800 kg/m^3
c11, c12, c44: 67, 37, 30 GPa
electron = donor density 5.0e+13 cm^-3
gap 0.23 eV; LO phonon 0.024 eV; eps_inf 15.7
deformation potential 10 eV
CARRIER AND COUPLING
kB*T 1.723 meV; carrier energy 2.585 meV
wavenumber k 0.03082 1/nm; speed 2.549e+05 m/s
average c_L 79.0 GPa, c_T 24.0 GPa
sound speeds v_L 3691 m/s, v_T 2034 m/s
K^2 (isotropic elastic average) 7.704e-04
UNSCREENED RATES
momentum rate 2.061 1/ns; time 0.485 ns
total rate above 10 deg: 5.03 1/ns, ratio 2.440
total rate above 1 deg: 9.77 1/ns, ratio 4.741
total rate above 0.1 deg: 14.52 1/ns, ratio 7.044
total rate above 0.01 deg: 19.27 1/ns, ratio 9.347
added per decade of cutoff angle 4.747 1/ns
ratio for longest phonon wavelength 1 mm: 9.19
share of momentum rate below 10 deg: 0.760 %
piezoelectric-only mobility 7.49e+07 cm2/Vs
NEXT SMALLER ANGULAR DECADE / PREVIOUS, |M|^2 ~ q^-s
s=0, total rate: 0.0100
s=1, total rate: 0.1000
s=2, total rate: 1.0000
s=2, momentum rate: 0.0100
s=4, momentum rate: 1.0000
EXACT OCCUPATION AND PHONON ENERGY
inelastic/elastic momentum rate 0.99977
total-rate growth per decade / (R_m ln 10): 1.00000
zero-temperature total rate 0.0563 1/ns (finite)
largest phonon energy / kB*T: 0.087
STATIC SCREENING
screening length 178.9 nm; x = 4k^2/kappa^2 = 121.6
total 3.934 1/ns, / R_m = 1.909
momentum 1.915 1/ns, / R_m = 0.929
LEFT OUT OF THE MODEL
ionized-impurity momentum rate 84.0 1/ns
deformation-potential momentum rate 0.957 1/ns
LO-phonon absorption rate 7.54e-04 1/ns
K^2 with cubic elasticity 6.606e-04, / isotropic 0.858
ring/sphere average of K^2, sampled directions: 0.837 to 1.345
nonparabolic mass shift about 2.2 %
degeneracy n/N_c 0.070; ionised if donors were isolated 85 %
v_L/carrier speed 0.0145; kappa*mean free path 16.4
mobility with all channels, at this energy 1.45e+06 cm2/Vs
v_T divided by this single-energy mobility: 0.141 V/cm
all good
```
